# Setting a segregated heterostructure profile by two-layer exchange equilibrium

## The setting and its result

An electronic-structure calculation that resolves the layers of a grown heterostructure needs an alloy composition for each of them. The simplest setting uses the deposited sequence, with abrupt interfaces. A segregated profile replaces it by the composition left after atoms have exchanged places during growth. In the model treated here, the setting needs the composition of the original surface, the deposited sequence and one number,

$$K=e^{E/kT},$$

where $T$ is the growth temperature, $k$ is Boltzmann's constant, and $E$ is the energy gained when a solute atom below the surface layer changes places with a solvent atom in it. For $E>0$ the solute prefers the surface.

Let $s_{n-1}$ be the solute fraction of the surface layer before monolayer $n$ arrives, and $f_n$ the fraction in the arriving monolayer. With

$$T_n=s_{n-1}+f_n,\qquad R_n=\sqrt{(K-1)^2(1-T_n)^2+4K},$$

the new surface layer and the layer below it have solute fractions

$$s_n=\frac{2KT_n}{K+1+(K-1)T_n+R_n},\qquad b_n=\frac{2T_n}{K+1-(K-1)T_n+R_n}.$$

The subscripted $T_n$ is a solute amount, not a temperature. The value $b_n$ is stored as the final composition of layer $n-1$, and $s_n$ is carried to the next step. After $N$ steps the profile is $x_{n-1}=b_n$ for $n=1,\dots,N$, with $x_N=s_N$, and it obeys

$$\sum_{j=0}^{N}x_j=s_0+\sum_{n=1}^{N}f_n .$$

Layer 0 is the original surface.

## Exchange equilibrium

The model assumes complete, flat monolayers with equal numbers of sites. Solute and solvent share one sublattice: in AlAs/GaAs these are Ga and Al on the cation sites. Exchange is confined to the top two layers, reaches equilibrium before the next monolayer arrives, and then stops for the lower layer. Mixing within a layer is random, and $E$ does not depend on composition.

Drop the step index and write $T$ for $T_n$ when it stands beside $s$ and $b$. Per surface site, the free energy of the two layers, apart from a constant, is

$$F=-Es+kT_{\rm g}\,[h(s)+h(b)],\qquad h(y)=y\ln y+(1-y)\ln(1-y),$$

where $T_{\rm g}$ is the growth temperature. Exchange keeps $s+b=T$, so $db/ds=-1$. Since $h'(y)=\ln[y/(1-y)]$,

$$\frac{dF}{ds}=-E+kT_{\rm g}\ln\frac{s(1-b)}{b(1-s)} .$$

Setting this to zero gives

$$s(1-b)=Kb(1-s).$$

The second derivative, $kT_{\rm g}\{1/[s(1-s)]+1/[b(1-b)]\}$, is positive, so the stationary point is the minimum. The same condition balances two exchange rates: upward exchange needs solute below and solvent above, with probability $b(1-s)$, and downward exchange needs the reverse, with probability $s(1-b)$. The rates balance when the upward rate constant is $K$ times the downward one.

## Solving the quadratic safely

Insert $b=T-s$ and collect everything on one side:

$$q(s)=K(T-s)(1-s)-s(1-T+s)=0 .$$

Multiplying out gives

$$q(s)=(K-1)s^2-Bs+KT,\qquad B=K+1+(K-1)T .$$

Both fractions must lie between 0 and 1, so $s$ lies between $\max(0,T-1)$ and $\min(1,T)$. Take $0<T<2$. At the lower end $q$ equals $KT$ if $T\le1$, or $K(2-T)$ if $T>1$; both are positive. At the upper end it equals $-T$ or $T-2$; both are negative. A quadratic with opposite signs at the ends of an interval has one root inside it, so the physical solution is unique. The cases $T=0$ and $T=2$ are two empty and two full layers.

The discriminant is

$$\begin{aligned}
B^2-4K(K-1)T&=(K+1)^2+[2(K^2-1)-4K(K-1)]T+(K-1)^2T^2\\
&=(K+1)^2-2(K-1)^2T+(K-1)^2T^2\\
&=(K-1)^2(1-T)^2+(K+1)^2-(K-1)^2 .
\end{aligned}$$

The last two terms combine to $4K$, which gives $R^2$.

For $K>1$ the parabola opens upward. Since $q$ passes from positive to negative at the physical root, that root is the smaller one, $s=(B-R)/[2(K-1)]$. For $K<1$ the parabola opens downward and the larger root is needed; because the denominator is then negative, the same expression gives it.

This form is poor near $K=1$, where two nearly equal numbers are subtracted and the difference is divided by a small one. In double precision, numbers between 2 and 4 are spaced by about $4\times10^{-16}$. With $K-1=10^{-10}$, one such spacing divided by $2\times10^{-10}$ is already $2\times10^{-6}$ in $s$. Multiplying numerator and denominator by $B+R$, and using $B^2-R^2=4K(K-1)T$, cancels the small factor:

$$s=\frac{2KT}{B+R}.$$

At $K=1$ this gives $s=T/2$, the even division expected without a preference.

The buried fraction needs no new solution. The equilibrium condition can be written $b(1-s)=K^{-1}s(1-b)$, which is the original condition with $s$ and $b$ interchanged and $K$ replaced by $1/K$. Under that replacement $R$ becomes $R/K$. Making it in the formula for $s$, then multiplying numerator and denominator by $K$, gives the stated formula for $b$.

These forms are safe near $K=1$ and for moderate $K$. For $T>1$ another cancellation appears at extreme values: in the denominator of $b$ when $K$ is very large, and in that of $s$ when $K$ is very small. At $T=1.537$ the relative error of $b$ in double precision is about $5\times10^{-12}$ for $K=10^6$ and $5\times10^{-6}$ for $K=10^{12}$. The cure is to solve for the solvent fractions $1-s$ and $1-b$, which obey the same formulas with $T$ replaced by $2-T$ and $K$ by $1/K$.

## The recursion and its two checks

For each monolayer, form $T_n$, compute $s_n$ and $b_n$ from their separate formulas, store $b_n$, and carry $s_n$ upward. After the last monolayer, store $s_N$ as well.

Conservation at one step reads $b_n=s_{n-1}-s_n+f_n$. Summed over all steps, the intermediate surface terms cancel:

$$\sum_{n=1}^{N}b_n=s_0-s_N+\sum_{n=1}^{N}f_n .$$

Moving $s_N$ to the left gives the total balance. It is a useful check on the calculation because $b_n$ was not obtained by subtraction. Had it been set to $T_n-s_n$, the balance would hold even for a wrong $s_n$.

The balance says nothing about whether $K$ is right, since any $K$ divides the same total. A second quantity is needed:

$$\delta_n=Kb_n(1-s_n)-s_n(1-b_n),$$

which, for moderate $K$, should vanish to rounding accuracy when evaluated with the intended $K$.

## A GaAs well in AlAs

Take 20 monolayers (ML) of GaAs grown on AlAs and capped with 20 ML of AlAs. Ga is the solute, so $s_0=0$, $f_n=1$ for steps 1 to 20, and $f_n=0$ for steps 21 to 40. The growth temperature is 870 K, the time per monolayer is 1 s, and $E=0.10$ eV is a rough value for this pair. Then $kT_{\rm g}=0.07497$ eV and

$$K=e^{0.10/0.07497}=3.796 .$$

At step 1, $T_1=1$, so $1-b=s$ and $1-s=b$. Equilibrium becomes $s^2=Kb^2$, and

$$s_1=\frac{\sqrt K}{1+\sqrt K}=0.661,\qquad b_1=0.339 .$$

One third of the first Ga monolayer has moved into the original AlAs surface. The preference for the surface is finite, and mixing entropy favours sharing.

At step 2, $T_2=0.6608+1=1.6608$. Hence

$$R_2=\sqrt{(2.7956)^2(0.6608)^2+4(3.7956)}=4.312,$$

$$s_2=\frac{2(3.7956)(1.6608)}{4.7956+4.6430+4.3122}=0.917,$$

$$b_2=\frac{2(1.6608)}{4.7956-4.6430+4.3122}=0.744 .$$

The sum $s_2+b_2$ returns $T_2$. Continuing the recursion gives these Ga fractions:

- Layers 0 to 5: 0.339, 0.744, 0.935, 0.986, 0.997, 0.999.
- Layers 20 to 26: 0.339, 0.190, 0.123, 0.086, 0.062, 0.046, 0.035.

The whole profile contains 20.000000 ML of Ga, with a balance error of $4\times10^{-15}$ ML. The largest $|\delta_n|$ is $7\times10^{-16}$. If $K^2$ is used by mistake, the balance error is still $4\times10^{-15}$ ML, but the largest $|\delta_n|$, evaluated with the intended $K$, rises to 0.46.

For growth along [001], a cation plane has two sites per square whose side is the cubic lattice constant $a$. With $a=0.565$ nm chosen as the input for both materials, one monolayer holds $2/a^2=6.27\times10^{14}$ cm$^{-2}$, and the total is $1.25\times10^{16}$ Ga atoms per cm$^2$.

## Why the two interfaces differ

At the lower interface, Al is the dilute species once several GaAs layers have grown. Let $u=1-s$ and $v=1-b$ be the Al fractions. Equilibrium reads $sv=Kbu$, so for small $u$ and $v$ it becomes $v\simeq Ku$. No Al arrives, hence $u+v=u_{\rm old}$ and

$$\frac{u}{u_{\rm old}}\simeq\frac1{K+1}=0.21 .$$

Al is buried quickly.

Farther into the cap, Ga becomes dilute. Now $b\simeq s/K$ and $s+b=s_{\rm old}$, which give

$$\frac{s}{s_{\rm old}}\simeq\frac K{K+1}=0.79 .$$

The Ga tail therefore has a decay length

$$\ell=\frac1{\ln(1+1/K)}=4.28\ {\rm ML}=1.21\ {\rm nm},$$

using a layer thickness $a/2=0.2825$ nm.

The first part of the tail falls faster than this. Solving the equilibrium condition for $b$ gives $b/s=1/[K-(K-1)s]$, which exceeds $1/K$ when $K>1$ and $s>0$. A larger share is then buried at each step, so $s/s_{\rm old}<K/(K+1)$.

Conservation also fixes how much Ga lies above the intended well. After step 21 the surface holds 0.661 ML of Ga and no more arrives. All of it must end in layers 21 to 40. Another 0.339 ML lies below the well, in layer 0.

The mean position of the Ga follows from a similar sum. Step $n$ leaves $s_n$ at height $n$ and $b_n$ at height $n-1$, where $s_{n-1}$ was before. The first moment changes by

$$ns_n+(n-1)(b_n-s_{n-1})=(n-1)f_n+s_n,$$

where conservation replaced $b_n-s_{n-1}$ by $f_n-s_n$. Without exchange the change would be $nf_n$. The excess is $s_n-f_n$, so the mean height shifts by $\sum_n(s_n-f_n)/\sum_n f_n$ when $s_0=0$. Here the shift is 0.109 ML, or 0.031 nm, toward the surface. This small mean shift hides a much longer tail.

## When the equilibrium setting is justified

**Exchange rate.** Let upward and downward exchange have rates $p_\uparrow$ and $p_\downarrow=p_\uparrow/K$. While a monolayer fills, its coverage is $\theta=t/\tau$, with $\tau$ the time per layer. If it holds an amount $g$ of solute and the layer below holds $\beta=s_{n-1}+f_n\theta-g$, then

$$\frac{dg}{dt}=\frac{f_n}{\tau}+p_\uparrow\beta(\theta-g)-p_\downarrow g(1-\beta).$$

For rough barriers of 1.70 eV upward and 1.80 eV downward, and an attempt rate of $10^{13}$ s$^{-1}$, the rates at 870 K are about 1420 and 374 s$^{-1}$. Integrating this equation numerically through all 40 layers, with a solver suited to stiff equations, changes no layer fraction by more than $2.3\times10^{-4}$. At 10 s per layer the largest change is ten times smaller. The agreement depends strongly on the barrier, which is only roughly known. At 1 s per layer, with $E$ and the attempt rate unchanged, an upward barrier of 1.9 eV gives a largest change of $3\times10^{-3}$, and one of 2.1 eV gives 0.06.

The size can be traced at step 21, where $f=0$ and $\beta=1-g$. Instantaneous equilibrium is $K(1-g)(\theta-g)=g^2$. Differentiating with respect to $\theta$, then setting $\theta=1$, gives

$$\frac{dg}{d\theta}=\frac{K(1-g)}{2g+2K(1-g)}=0.330\quad\text{at }g=0.661 .$$

A small departure from equilibrium decays at the rate $p_\uparrow(1-g+\beta)+p_\downarrow(1-\beta+g)\simeq1460$ s$^{-1}$. The lag is $0.330/1460=2.3\times10^{-4}$, the computed largest change.

At 670 K, with the same barriers and 1 s per layer, $p_\uparrow$ is about 1.6 s$^{-1}$. Equilibrium would give $K=5.65$ and a Ga fraction of 0.30 in layer 20; the rate equation gives 0.59. Cooling raises the equilibrium preference but slows the exchange that could realize it. The quadratic should then be replaced by a kinetic description. The rate equation is the simplest one, but it still treats each layer as randomly mixed, which is not assured when a site exchanges only once or twice per layer. If each site could exchange only with the one site beneath it, the fraction in layer 20 would be 0.53 instead of 0.59.

**Depth of exchange.** Suppose that the two layers below the surface both exchange freely and have equal energies. Then $s+2b$ is conserved instead of $s+b$. When the first cap layer covers a nearly pure GaAs well, $s+2b\simeq2$, and equilibrium becomes

$$2(1-b)^2=Kb(2b-1),\qquad\text{so}\qquad b\simeq0.58 .$$

Layer 19 changes from 1.00 to 0.58. This difference of 0.42 is also the largest over the profile when the three-layer equilibrium is solved numerically at each step. The dilute decay ratio rises to $(K+1)/(K+2)=0.83$. This is a limiting case, not an estimate of real bulk diffusion, but it shows that the two-layer restriction is a physical assumption with large consequences. A value of $E$ fitted with one exchange depth should not be used with another.

**Desorption.** A rough barrier of 2.8 eV, with the same attempt rate, gives a Ga loss rate of $6\times10^{-4}$ s$^{-1}$ at 870 K. Removing this share of the surface Ga after each exchange, with the vacated sites counted as Al, loses 0.013 ML of the 20 ML. The balance must then include the loss.

**Strain.** A layer of solute fraction $x$, coherent with a crystal of the pure solvent, has in-plane strain of magnitude $\eta x$, where $\eta$ is the full misfit. Its elastic energy per cation is $M\Omega\eta^2x^2$, with $M$ the biaxial modulus and $\Omega=a^3/4$. Adding this energy for both layers reduces the exchange energy by $2M\Omega\eta^2(s-b)$. With rough values $M=120$ GPa and $\eta=0.0014$, the reduction is at most 0.13 meV, against $E=100$ meV. The estimate treats a surface monolayer as bulk material. Because it grows as $\eta^2$, a misfit fifty times larger would make it 2500 times larger at fixed $M$ and $\Omega$. A constant $E$ then needs separate justification.

## Choosing and using the profile

The example lies in the regime of molecular-beam epitaxy of GaAs and AlAs, where temperatures near 870 K and rates near 1 ML/s are ordinary. The value of $E$ used here is only rough. At fixed temperature, 0.08 eV gives a tail length of 3.4 ML and 0.12 eV gives 5.4 ML. Real surfaces also have steps, islands and reconstructions, so the assumption of flat layers fails locally; its effect is not sized here. The profile is a model input to be compared with a measured composition where one exists.

**Keep enough cap.** After $m$ cap layers, the inequality for the tail gives

$$s_N\le s_{21}\left(\frac K{K+1}\right)^{m-1}.$$

To bring the surface fraction below 0.001 in this example, it is enough that $m-1\ge4.28\ln(0.661/0.001)=27.8$, or 29 cap layers. With 20 layers the surface still holds 0.0054 ML. Cutting off that layer leaves 19.9946 ML of Ga. Rescaling the rest would hide the omission by changing layers that were already correct within the model.

**Convert fractions to atoms cumulatively.** An atomistic cell with $M_c$ cation sites per layer needs whole atoms. Form $C_j=\sum_{i\le j}x_i$, round each $M_cC_j$ to the nearest integer with halves rounded up, and place the difference of successive integers in layer $j$. The accumulated error is then at most half an atom, and no layer receives fewer than 0 or more than $M_c$ atoms. For $M_c=16$, the first three products are 5.43, 17.33 and 32.29. They round to 5, 17 and 32, so the layers receive 5, 12 and 15 Ga atoms. The positions within each layer remain to be chosen; random mixing calls for several arrangements, or for a method that averages over them.

An abrupt profile is adequate when the property of interest changes negligibly on replacing it by the segregated one, with all other settings fixed. The comparison should be repeated over the plausible range of $E$, since numerical conservation cannot reduce that uncertainty.
